Wafer yield and kerf fraction of a sliced ingot: limits and scaling

A cylindrical ingot of length L is cut perpendicular to its axis into wafers of as-sawn thickness t. Each pass of the blade removes a flat slot of width k, the kerf. Two results are derived here:

n = floor[(L + k)/(t + k)] full wafers, and a kerf fraction that tends to φ = k/(t + k) for a long ingot.

Premises

• Both end faces are already finished and can serve as wafer faces.
• All wafers have the same thickness, all slots have the same width, and no wafer breaks.
• A last pass may overlap the end face, so that it removes less than a full kerf.
• The kerf fraction F is the volume turned into sawdust divided by the ingot volume. A solid offcut is counted separately.

The worked case is inner-diameter sawing of silicon with diameter D = 150 mm and kerf k = 300 µm. The ingot length L = 400 mm and the as-sawn thickness t = 750 µm are assumed.

Counting wafers

Between two neighbouring wafers lies at least one slot. So n wafers need a length nt + (n − 1)k ≤ L, which gives n ≤ (L + k)/(t + k). The largest whole number allowed is the floor.

This number is reached by cutting from one end. Write p = t + k for the pitch and r = L + k − np for the surplus, with 0 ≤ r < p. After n − 1 slots, a piece of length t + r remains. If r = 0, it is the last wafer. If r > 0, one more pass removes min(r, k) and frees the last wafer. Any offcut has length r − k < t, too short for another wafer.

If every slot had to lie wholly inside the ingot, without overlap, a surplus 0 < r < k could not be trimmed off. The yield would then be floor(L/p), one wafer less.

Dimensional analysis

The count depends on three axial lengths, hence on two ratios, λ = L/t and κ = k/t:

n = floor[(λ + κ)/(1 + κ)], φ = κ/(1 + κ).

The diameter drops out of n because the length condition is axial. It drops out of F because every volume is the same cross-section times an axial length. The sawdust volume itself scales as D².

Ingot length: short and long

For L < t there is no full wafer. For t ≤ L < 2t + k there is one. For longer ingots, the definition of r gives

n = L/p + (k − r)/p.

The staircase therefore stays within one wafer of the line L/p. Averaged over one pitch of ingot length, it lies (k − t)/(2p) above the line, which means below it when k < t.

For L ≥ t the cutting plan turns the length K = (n − 1)k + min(r, k) into sawdust. Insert L = np + r − k:

• for r ≤ k: K − φL = −(k − r)t/p
• for r ≥ k: K − φL = −(r − k)k/p

Both expressions lie between −kt/p and 0. Dividing by L gives

φ(1 − t/L) ≤ F ≤ φ.

The long-ingot value is thus approached from below, with a correction of order 1/L. The lower bound is reached at r = 0, where the wafers fit without surplus. The upper bound is reached at r = k, where L = np. The average of K − φL over one pitch is −kt/(2p), half the extreme value.

The relative end correction is at most t/L. It stays within a tolerance ε once L ≥ t/ε. For ε = 1 percent in the worked case, this length is 75 mm.

The total loss, sawdust plus offcut, is 1 − nt/L = φ − t(k − r)/(pL). It has the same limit φ, but it exceeds φ when r > k.

Kerf: narrow and wide

Narrow kerf, k ≪ t: φ = k/t − (k/t)² + …
Wide kerf, k ≫ t: φ = 1 − t/k + (t/k)² − …

The errors of the leading forms k/t and 1 − t/k have the magnitudes κ²/(1 + κ) and 1/(κ(1 + κ)). They are equal at κ = 1, so the crossover of the kerf fraction lies at k = t, where φ = 1/2.

The count has a different crossover. Let x = (L + k)/(t + k) be the count before rounding. For small k,

x = L/t − (L − t)k/t² + …

The factor L − t makes a long ingot sensitive to a narrow kerf. Setting x = L/t − 1 gives the kerf at which one wafer's worth of count has been lost:

k₁ = t²/(L − 2t), for L > 2t.

In the worked case k₁ = 1.41 µm, while the fraction crosses over at k = t = 750 µm. If L/t is a whole number above 1, any positive kerf puts x below L/t, and the rounded count drops by one at once.

At the wide end, x = 1 + (L − t)/p shows that the first wafer costs t and each further one costs p. For L > 2t, the yield is a single wafer once k > L − 2t.

Thickness: thin and thick

As t → 0 at fixed k, x approaches the ceiling 1 + L/k:

x = (1 + L/k)(1 − t/k + …).

Thinner wafers then add little to the count, because the pitch is nearly all kerf. At t = k, x is half its ceiling. In the opposite regime, t ≫ k, the pitch is nearly t and the long-ingot count scales as L/t. For k < L, a thickness (L − k)/2 < t ≤ L leaves one wafer.

Between these regimes, the long-ingot count L/p has the logarithmic slopes

∂ln(L/p)/∂ln k = −φ, ∂ln(L/p)/∂ln t = −(1 − φ).

A small relative cut in kerf therefore raises the count by φ times that relative cut. Kerf and thickness have equal leverage at t = k.

Numbers for the worked case

• Pitch: p = 1.05 mm.
• Count before rounding: x = 381.24; yield: n = 381 wafers.
• Surplus: r = 0.250 mm. This is less than the kerf, so the last pass overlaps the end face and leaves no offcut.
• Yield if every slot had to lie wholly inside the ingot: 380 wafers.
• Long-ingot kerf fraction: φ = 0.28571; kerf fraction of this ingot: F = 0.28563.
• Sawdust volume, as solid silicon: 2020 cm³.
• Loss of unrounded count compared with zero kerf: L/t − x = 152.

Reducing the kerf to 270 µm gives 392 wafers, a gain of 11. The logarithmic slope predicts a gain of 10.9.

With the same L and k, other thicknesses show the regimes:

• t = 75 µm: φ = 0.800, leading form 1 − t/k = 0.750, n = 1067.
• t = 300 µm: φ = 0.500, the crossover, n = 667.
• t = 3000 µm: φ = 0.0909, leading form k/t = 0.100, n = 121.

From the first line to the crossover, the thickness grows by a factor of 4, while the count falls by a factor of 1.60. From the crossover to the last line, the factors are 10 and 5.51. The count responds more strongly to thickness on the thick side, as the slope −(1 − φ) requires.